# Vegard's Law in InGaAs Does Not Imply Equal Bond Lengths

**The argument under review.** The manuscript treats a film of In$_{0.53}$Ga$_{0.47}$As. It reasons as follows: diffraction shows one cubic lattice constant $a$; this $a$ follows Vegard's law; in zincblende the nearest-neighbour distance is $\sqrt3a/4$; therefore every In-As and Ga-As bond has that length. The first three statements are acceptable. The conclusion does not follow, and the energy of the crystal speaks against it.

**1. What the lattice constant fixes**

Diffraction peak positions give the average periodic lattice. Individual atoms may sit off its sites. Let $\mathbf t_j$, $j=0,\dots,3$, be the unit vectors from a cation site to its four As sites,

$$\mathbf t_0=\tfrac{(1,1,1)}{\sqrt3},\quad \mathbf t_1=\tfrac{(1,-1,-1)}{\sqrt3},\quad \mathbf t_2=\tfrac{(-1,1,-1)}{\sqrt3},\quad \mathbf t_3=\tfrac{(-1,-1,1)}{\sqrt3}.$$

To first order in the displacements $\mathbf u$, a bond has length $\sqrt3a/4+e$, with $e=\mathbf t_j\cdot(\mathbf u_{As}-\mathbf u_{cation})$. In the sum of $e$ over all bonds, each displacement multiplies $\pm\sum_j\mathbf t_j=0$. Hence $\sum e=0$, and with In fraction $x$

$$xL_{In}+(1-x)L_{Ga}=\frac{\sqrt3}{4}a .$$

This is one equation for two mean lengths. Equal lengths satisfy it, and so do the binary lengths. The difference $L_{In}-L_{Ga}$ must come from an energy.

**2. A model that can decide**

I take random cations, static atoms, a stress-free cubic cell and

$$E=\frac{k_r}{2}\sum_{bonds}(L-L^0)^2+\frac{k_t}{2}d^2\sum_{angles}\left(\cos\theta+\tfrac13\right)^2 .$$

The second sum covers the six angles at every atom. $L^0$ is the binary length $d_{In}$ or $d_{Ga}$, $D=d_{In}-d_{Ga}$, and $d=xd_{In}+(1-x)d_{Ga}$. For now both bond types share the force constants $k_r$ and $k_t$, and displacements are kept to first order in $L$ and $\cos\theta$. Charge transfer and explicit Coulomb forces are left out.

Uniform scaling leaves angles unchanged. Setting $\partial E/\partial a=0$ gives $\sum(\sqrt3a/4+e-L^0)=0$. Since $\sum e=0$, it follows that $\sqrt3a/4=d$, which is Vegard's law. It has been obtained without any assumption that the bonds are equal.

Now let $\sigma_R=1$ for In and $0$ for Ga at cation site $R$ of $N$. Relative to $d$, the natural length at that site is in excess by $\delta_R=(\sigma_R-x)D$. Write $\mathbf u_R=N^{-1}\sum_k\mathbf u_ke^{i\mathbf k\cdot\mathbf R}$. The As atom along $\mathbf t_j$ belongs to cell $\mathbf R-\mathbf a_j$, where $\mathbf a_0=0$ and $\mathbf a_{1,2,3}$ are the primitive vectors $\frac a2(0,1,1)$, $\frac a2(1,0,1)$, $\frac a2(1,1,0)$. With $\varphi_j=e^{-i\mathbf k\cdot\mathbf a_j}$ the elongations are

$$e_j=\mathbf t_j\cdot(\varphi_j\mathbf u_A-\mathbf u_C)\equiv(Su)_j ,$$

where $u=(\mathbf u_C,\mathbf u_A)$ has six components and $S$ is a $4\times6$ matrix.

For angles, let $\mathbf n_i,\mathbf n_j$ be unit vectors from an atom to two neighbours, and $\mathbf v_i,\mathbf v_j$ the displacements of those neighbours relative to it. Because $\delta\mathbf n_i=[\mathbf v_i-\mathbf n_i(\mathbf n_i\cdot\mathbf v_i)]/d$ and $\mathbf n_i\cdot\mathbf n_j=-1/3$,

$$d\,\delta\cos\theta_{ij}=\mathbf v_i\cdot\left(\mathbf n_j+\tfrac13\mathbf n_i\right)+\mathbf v_j\cdot\left(\mathbf n_i+\tfrac13\mathbf n_j\right).\tag{1}$$

At a cation $\mathbf n_j=\mathbf t_j$ and $\mathbf v_j=\varphi_j\mathbf u_A-\mathbf u_C$. At an As atom $\mathbf n_j=-\mathbf t_j$ and $\mathbf v_j=\varphi_j^*\mathbf u_C-\mathbf u_A$. These twelve rows form a matrix $A$. With $K=k_rS^\dagger S+k_tA^\dagger A$ and $b=S^\dagger(1,1,1,1)^T$, expanding the squares gives

$$E=\frac1N\sum_{k\ne0}\left[\tfrac12u^\dagger Ku-k_r\,\mathrm{Re}(\delta_k u^\dagger b)+2k_r|\delta_k|^2\right].$$

The minimum is at $u=k_r\delta_kK^{-1}b$. The mean elongation of the four bonds at a cation is $\bar e_k=\frac14b^\dagger u$, so

$$\bar e_k=s(k)\,\delta_k,\qquad s(k)=\frac{k_r}{4}\,b^\dagger K^{-1}b .\tag{2}$$

To return to bond lengths, split a sum over sites by species:

$$\sum_R(\sigma_R-x)\bar e_R=Nx(1-x)(\bar e_{In}-\bar e_{Ga}).$$

By Parseval the same sum equals $(D/N)\sum_{k\neq0}|\sigma_k|^2s(k)$. Therefore

$$L_{In}-L_{Ga}=sD,\qquad s=\frac{\sum_{k\ne0}|\sigma_k|^2s(k)}{N^2x(1-x)} .\tag{3}$$

Parseval also gives $\sum_{k\ne0}|\sigma_k|^2=N^2x-N^2x^2$, so $s$ is a weighted average of $s(k)$. Random placement at fixed composition favours no pair separation, hence no nonzero $k$; all weights are then equal on average, and $s$ is the plain mean of $s(k)$. At fixed force constants it does not depend on $x$. Combined with $x\bar e_{In}+(1-x)\bar e_{Ga}=0$,

$$L_{In}=d+(1-x)sD,\qquad L_{Ga}=d-xsD .\tag{4}$$

The manuscript's claim is $s=0$; unchanged binary bonds would be $s=1$. The distance of either bond from its binary length, divided by its distance from the mean, is $(1-s)/s$. Bonds are nearer their binary lengths when $s>1/2$.

**3. Why the lattice lets the bonds differ**

Inserting the minimising $u$ into $E$ leaves $2k_r|\delta_k|^2-\frac12k_r^2|\delta_k|^2b^\dagger K^{-1}b=2k_r|\delta_k|^2[1-s(k)]$ for each $k$. Summing,

$$\frac EN=2k_rx(1-x)D^2(1-s).\tag{5}$$

Equal bonds cost the value at $s=0$. As $E$ is a sum of squares, $s(k)\le1$.

Consider first vanishing angle stiffness. All four elongations at a given $k$ can be prescribed unless some nonzero tensions $c_j$ balance on every atom. Balance on the cation requires $\sum_jc_j\mathbf t_j=0$, which forces equal $c_j$, since $\sum_j\mathbf t_j=0$ is the one linear relation among the four vectors. Balance on As requires $\sum_jc_j\varphi_j^*\mathbf t_j=0$, which forces equal $\varphi_j$. Since $\varphi_0=1$, all are 1, and $k=0$ up to a reciprocal-lattice vector. For every other $k$ the bonds can take their natural lengths, so $s\to1$ as $k_t\to0$. Bond stretching alone therefore gives no reason for a common length; the compromise comes from the angles.

A lower bound for finite $k_t$ can be found by hand. Put one oversized cation, with excess $\delta$, in the average crystal. The energy gained by relaxation is the maximum over displacements of (force $\times$ displacement $-$ elastic energy), and equals $2k_rs\delta^2$. Freezing atoms can only lower this maximum. Let the four As neighbours alone move outward by $w$, each with stiffness $\kappa$. The gain $4k_r\delta w-2\kappa w^2$ has maximum $2k_r^2\delta^2/\kappa$, so $s\ge k_r/\kappa$.

The contributions to $\kappa$, per moving As, are these.

- Stretching: the inner bond changes by $w$ and three outer bonds by $w/3$ in magnitude, giving $k_r(1+3/9)=4k_r/3$.
- Angles at the As atom: here $\mathbf v_i=\mathbf v_j=-\mathbf u$, so (1) becomes $-\frac43\mathbf u\cdot(\mathbf n_i+\mathbf n_j)$. The projections $\mathbf u\cdot\mathbf n$ are $-w$ for the inner bond and $w/3$ for the others. All six changes are $\pm8w/9$, and their squares sum to $128w^2/27$.
- Angles at the three outer cations: each has one moving neighbour, along $\mathbf m$. Its other bonds $\mathbf p_j$ give $\mathbf u\cdot(\mathbf p_j+\mathbf m/3)$. These three vectors are perpendicular to $\mathbf m$, $120^\circ$ apart, with squared length $8/9$. The squares sum to $\frac32\cdot\frac89u_\perp^2=\frac43u_\perp^2$, and $u_\perp^2=w^2-w^2/9=\frac89w^2$. Three cations give $96w^2/27$.

Angles at the central cation do not change. Hence

$$s\ge\frac{1}{\frac43+\frac{224}{27}\frac{k_t}{k_r}} .\tag{6}$$

The right side exceeds $1/2$ for $k_t/k_r<9/112\approx0.080$, a sufficient condition for bonds nearer binary than average. Stiff angles can reverse the verdict: evaluating (2) gives $s=0.916$, $0.710$, $0.432$ and $0.193$ for $k_t/k_r=0.01$, $0.05$, $0.20$ and $1.00$. The result belongs to crystals with soft angles, and is not a theorem about all alloys.

**4. Numbers for the manuscript's alloy**

Rough typical inputs are $a=0.565$ and $0.606$ nm, $k_r=125$ and $105$ N/m, and $k_t=7.0$ and $4.5$ N/m for GaAs and InAs. The binary bonds are then 0.2447 and 0.2624 nm, with $D=0.01775$ nm. At $x=0.5324$ the averaged constants are $k_r=114.35$ and $k_t=5.669$ N/m, with ratio 0.0496. The bound (6) is $114.35/199.5=0.573$; the full average of (2) is $s=0.711$. With $d=0.2541$ nm and $sD=0.0126$ nm,

$$L_{In}=0.2541+0.4676\times0.0126=0.2600\ \text{nm},$$
$$L_{Ga}=0.2541-0.5324\times0.0126=0.2474\ \text{nm}.$$

In-As is 0.0024 nm from its binary length and 0.0059 nm from the mean. If $s$ is held at this value over the whole composition range, each bond changes by $(1-s)D=0.0051$ nm, where the manuscript would have it change by 0.01775 nm. Equation (5) gives 112 meV per cation for equal bonds and 32 meV after relaxation.

Linearity was tested by relaxing a periodic cell of 216 cations. With the mismatch reduced a thousandfold, the relaxed cell and equation (3) for the same arrangement both give $s=0.7137$. At full mismatch the cell gives 0.712 with equal force constants and 0.714 with separate ones, As-centred angles between unlike bonds taking the mean $k_t$. These values are for one arrangement; among random cells of this size $s$ scatters by about 0.006 rms, so the third digit serves only for comparisons within the same arrangement. In this last cell $a=0.5860$ nm, against Vegard's 0.5868 nm. The deviation is 2% of the difference between the binary lattice constants. Two things absent from the derivation of Vegard's law above can contribute: unequal force constants and terms of second order in the displacements. I have not separated them.

The same cell shows where the mismatch goes. Its rms displacements from the average sites are 0.0133 nm for As and 0.0069 nm for cations; these are not converged in cell size, since a larger cell admits longer waves of displacement. Averaged over arrangements, the linear theory gives 0.0134 and 0.0071 nm for $6^3$ primitive cells and 0.0141 and 0.0084 nm for $36^3$, while the angle deviations below barely change. The angles deviate by 2.6° at As and 2.1° at cations. Both sublattices distort, As more.

**5. Comparison with the real film**

The inputs imply a reasonable bulk modulus. Under isotropic strain $\eta$, 16 bonds per volume $a^3$ store $8k_rd^2\eta^2/a^3=3k_r\eta^2/(2a)$. Equating this to $\frac92B\eta^2$ gives $B=k_r/(3a)=65$ GPa, a typical size for these arsenides. X-ray absorption, which sees local distances, puts the real retained fraction at roughly 0.8, so the model somewhat overstates the compromise. The force constants, the form of the energy and the omitted electrostatics may all contribute; I have not separated them.

Real films may also break the assumption of randomness. For complete ordering in a single wave at $x=1/2$, with the same force constants, (3) reduces to $s(k)$ at that wavevector: 0.694 at X and 0.561 at L. Of the two, ordering on {111} planes would thus matter more. The value at L is a mean over inequivalent bonds: the bond along [111] reaches its natural length without bending any angle, so the other three retain only $(4\times0.561-1)/3\approx0.415$ and lie nearer the mean than their binary lengths. In-As and Ga-As lengths would still stay distinct.

Temperature needs a careful reading. Thermal and zero-point motion at 300 K spreads the instantaneous bond lengths by about 0.006 nm rms in the harmonic model, against a separation of means of 0.0126 nm. The instantaneous distributions therefore overlap appreciably, while the means remain separate. Heating from 300 to 900 K, at a rough expansion of $5\times10^{-6}$ K$^{-1}$, moves the average sites of two neighbours apart by about 0.0008 nm. The mean bond length grows by more than this, because thermal motion across a bond also lengthens it. In the harmonic model this adds about 0.0006 nm over the same range, and it differs by only about 0.0002 nm between GaAs and InAs parameters, which is small against the separation of the means.

**Requested revision.** The manuscript should call $\sqrt3a/4$ the mean bond length to first order (in the relaxed cell the mean is about 0.0002 nm longer), and use two separate lengths wherever local structure or the energy of local distortion enters. The elastic energy of a uniform film strain can still be computed from the average lattice and the elastic constants. The composition analysis can stand if $a$ is the stress-free lattice constant; if the real film deviated from Vegard's law as much as the model cell does, $x$ would shift by about 0.02. The input values used here are set at the top of the numerical check.

## Calculated quantities

```
lattice constants GaAs, InAs (rough): 0.565, 0.606 nm
k_r GaAs, InAs (rough): 125, 105 N/m
k_t GaAs, InAs (rough): 7.0, 4.5 N/m
binary bonds Ga-As, In-As: 0.2447, 0.2624 nm
bond mismatch D: 0.01775 nm
In fraction x: 0.5324 (115 of 216 cations)
averaged k_r, k_t: 114.35, 5.669 N/m; ratio k_t/k_r 0.0496
model bulk modulus, C11-C12: 65.0, 51.5 GPa
Vegard lattice constant: 0.5868 nm; equal-bond length 0.2541 nm
clamped radial stiffness: 199.5 N/m; lower bound on s 0.573
retained fraction s, random alloy: 0.711
linear theory In-As, Ga-As: 0.2600, 0.2474 nm
splitting s*D: 0.0126 nm; travel (1-s)*D: 0.0051 nm
k_t/k_r = 0.01: s = 0.916
k_t/k_r = 0.05: s = 0.710
k_t/k_r = 0.20: s = 0.432
k_t/k_r = 1.00: s = 0.193
small-mismatch cell: s relaxed 0.7137, s Fourier 0.7137
spread of s among random 216-cation cells: 0.0056
full mismatch, equal force constants: s = 0.712
full mismatch, separate force constants: s = 0.714
relaxed cells: x, a, Vegard a, sqrt(3)a/4, In-As, Ga-As (lengths nm)
  0.2500  0.5746  0.5752  0.2488  0.2582  0.2459
  0.5324  0.5860  0.5868  0.2537  0.2599  0.2472
  0.7500  0.5951  0.5958  0.2577  0.2611  0.2482
static spread In-As, Ga-As: 0.0012, 0.0015 nm
rms displacement As, cations: 0.0133, 0.0069 nm
rms angle deviation at As, at cations: 2.59, 2.11 degrees
energy per cation, equal bonds: 112.0 meV
energy per cation, relaxed linear theory: 32.4 meV
energy per cation, relaxed full cell: 32.2 meV
s for full ordering at X, at L: 0.694, 0.561
thermal + zero-point bond spread at 300 K: 0.0058 nm
classical value of that spread: 0.0055 nm
expansion 5e-06 1/K, 300 to 900 K: bond shift 0.00076 nm
composition error 0.01 on fixed substrate: misfit 0.070 %, bond shift 0.000061 nm
```
